# Herzberg–Teller Transition-Moment Derivatives: Lending States and the Symmetry of Inducing Modes: a numerical check

```python
"""
Herzberg-Teller derivative of an electronic transition moment.
Result under test, for real nondegenerate states f != i:
  d mu_fi/dQ = sum_{n!=f} W_fn mu_ni/(E_f-E_n)
             + sum_{n!=i} mu_fn W_ni/(E_i-E_n)
W = matrix of dH/dQ, mu = electronic dipole matrix (operator -r),
E = electronic energies, Q = displacement along a unit vector u of
nuclear positions. Symmetry rule: the derivative vanishes unless the
product of the symmetries of f, i and the mode is that of mu.
Model: one electron in a plane, four Gaussian wells on a rectangle,
fixed sinc grid. Atomic units.
"""
import numpy as np
from scipy.linalg import eigh
from scipy import constants as const

DEPTH, WIDTH = 3.0, 1.2          # well depth (hartree), width (bohr)
HALF_X, HALF_Y = 1.3, 0.9        # half sides of the rectangle (bohr)
MASS, OMEGA = 20000.0, 0.01      # nuclear mass, vibrational frequency
NPTS, STEP = 27, 0.5             # grid points per axis, spacing (bohr)
NLOW = 7                         # number of low states examined

axis = (np.arange(NPTS) - NPTS // 2) * STEP
gx, gy = [g.ravel() for g in np.meshgrid(axis, axis, indexing="ij")]
diff = np.subtract.outer(np.arange(NPTS), np.arange(NPTS))
safe = np.where(diff == 0, 1, diff)
kin1 = np.where(diff == 0, np.pi**2 / 6,
                (-1.0) ** np.abs(diff) / safe**2) / STEP**2
eye = np.eye(NPTS)
kinetic = np.kron(kin1, eye) + np.kron(eye, kin1)
dip_ops = [-gx, -gy]

sx = np.array([1.0, -1.0, 1.0, -1.0])
sy = np.array([1.0, 1.0, -1.0, -1.0])
R0 = np.column_stack([HALF_X * sx, HALF_Y * sy])


def hamiltonian(R):
    v = np.zeros(gx.size)
    for X, Y in R:
        v -= DEPTH * np.exp(-((gx-X)**2 + (gy-Y)**2) / (2*WIDTH**2))
    return kinetic + np.diag(v)


def potential_derivative(R, u):
    """Analytic dV/dQ on the grid for nuclear displacement R + Q u."""
    dv = np.zeros(gx.size)
    for (X, Y), (ux, uy) in zip(R, u):
        well = DEPTH * np.exp(-((gx-X)**2 + (gy-Y)**2) / (2*WIDTH**2))
        dv -= well * (ux*(gx-X) + uy*(gy-Y)) / WIDTH**2
    return dv


def tracked_dipoles(R, ref):
    """Diagonalize at R; match states and signs to the reference ones."""
    _, c = eigh(hamiltonian(R), subset_by_index=[0, NLOW + 4])
    s = ref[:, :NLOW].T @ c
    pick = np.argmax(np.abs(s), axis=1)
    ov = s[np.arange(NLOW), pick]
    c = c[:, pick] * np.sign(ov)
    return np.array([c.T @ (d[:, None]*c) for d in dip_ops]), np.abs(ov)


def finite_difference(R, u, ref, h=0.002):
    m = {k: tracked_dipoles(R + k*h*u, ref)[0] for k in (-2, -1, 1, 2)}
    return (8*(m[1] - m[-1]) - (m[2] - m[-2])) / (12*h)


def lending_sums(R, u, e, c, ops):
    """Final-state and initial-state lending sums, indices [pol, f, i]."""
    low = c[:, :NLOW]
    w = c.T @ (potential_derivative(R, u)[:, None] * low)
    gap = e[None, :NLOW] - e[:, None]
    same = np.eye(len(e), NLOW, dtype=bool)
    g = np.where(same, 0.0, w / np.where(same, 1.0, gap))
    mu = np.array([c.T @ (d[:, None]*low) for d in ops])
    final = np.array([g.T @ m for m in mu])
    initial = np.array([m.T @ g for m in mu])
    return final, initial, w, mu, g


E, C = eigh(hamiltonian(R0))
quadrant = (gx > 0) & (gy > 0)
C = C * np.where(C[quadrant].sum(axis=0) < 0, -1.0, 1.0)

# parities of the low states under x -> -x and y -> -y
parity = []
for n in range(NLOW):
    a = C[:, n].reshape(NPTS, NPTS)
    p = np.array([np.sum(a*a[::-1, :]), np.sum(a*a[:, ::-1])])
    assert np.allclose(np.abs(p), 1.0, atol=1e-7)
    parity.append(tuple(int(round(q)) for q in p))
irrep = {(1, 1): "Ag", (-1, 1): "B3u", (1, -1): "B2u", (-1, -1): "B1g"}
I = 0
assert parity[I] == (1, 1) and (-1, -1) in parity
F = parity.index((-1, -1))

# eight in-plane displacement patterns with their parities
one = np.ones(4)
patterns = [(one, 1, 1), (sx, -1, 1), (sy, 1, -1), (sx*sy, -1, -1)]
modes = []
for comp in (0, 1):
    for p, px, py in patterns:
        u = np.zeros((4, 2))
        u[:, comp] = p / 2
        modes.append((u, (-px, py) if comp == 0 else (px, -py)))
TX, TY, VIB_Y, VIB_X = 0, 4, 3, 7   # translations; B2u, B3u vibrations
assert modes[VIB_Y][1] == (1, -1) and modes[VIB_X][1] == (-1, 1)

worst, leak, n_forb, n_allow = 0.0, 0.0, 0, 0
results = []
for u, mpar in modes:
    fin, ini, w, mu, g = lending_sums(R0, u, E, C, dip_ops)
    fd = finite_difference(R0, u, C)
    results.append((fin, ini, w, mu, g, fd))
    for f in range(NLOW):
        for i in range(f):
            for pol, dpar in enumerate([(-1, 1), (1, -1)]):
                worst = max(worst, abs((fin+ini-fd)[pol, f, i]))
                prod = tuple(parity[f][k]*parity[i][k]*mpar[k]
                             for k in (0, 1))
                if prod == dpar:
                    n_allow += 1
                else:
                    n_forb += 1
                    leak = max(leak, abs(fd[pol, f, i]))
assert worst < 1e-6      # finite-difference truncation and rounding
assert leak < 1e-7

# the transition is forbidden at the reference geometry
mu_ref = results[0][3]
assert np.max(np.abs(mu_ref[:, F, I])) < 1e-9

print(f"Well depth {DEPTH} hartree, width {WIDTH} bohr")
print(f"Half sides of rectangle: {HALF_X}, {HALF_Y} bohr")
print(f"Grid: {NPTS} x {NPTS} points, spacing {STEP} bohr")
print(f"Electronic states (grid dimension): {len(E)}")
for n in range(NLOW):
    print(f"State {n}: {irrep[parity[n]]:3s} E = {E[n]:.5f} hartree")
print(f"Forbidden transition: state {I} -> state {F}, "
      f"energy {E[F]-E[I]:.5f} hartree")
print(f"Largest |sum over states - finite difference|: {worst:.1e} e")
print(f"Symmetry-forbidden derivatives tested: {n_forb}, "
      f"largest {leak:.1e} e")
print(f"Symmetry-allowed derivatives tested: {n_allow}")

# rigid translations: permitted by symmetry, yet the two sums cancel
for k, pol, name in ((TY, 0, "y"), (TX, 1, "x")):
    a, b = results[k][0][pol, F, I], results[k][1][pol, F, I]
    assert abs(a) > 0.01 and abs(a + b) < 1e-4   # finite grid and box
    print(f"Translation along {name}: final {a:.5f}, initial {b:.5f}, "
          f"|total| {abs(a+b):.1e} e")

# the two inducing vibrations
nodes, weights = np.polynomial.hermite.hermgauss(6)
debye = (const.physical_constants["atomic unit of electric dipole mom."][0]
         * const.c / 1e-21)
print(f"Nuclear mass {MASS:.0f} m_e, frequency {OMEGA} hartree")
print(f"Zero-point rms amplitude {1/np.sqrt(2*MASS*OMEGA):.5f} bohr")
for k, pol, name in ((VIB_Y, 0, "B2u"), (VIB_X, 1, "B3u")):
    fin, ini, w, mu, g, fd = results[k]
    a, b = fin[pol, F, I], ini[pol, F, I]
    total = a + b
    assert abs(total) > 1e-3
    assert abs(fd[1-pol, F, I]) < 1e-7
    print(f"{name} vibration, {'xy'[pol]}-polarized: final {a:.5f}, "
          f"initial {b:.5f} e")
    print(f"  derivative: sums {total:.6f}, "
          f"finite difference {fd[pol, F, I]:.6f} e")
    t_fin = g[:, F] * mu[pol][:, I]
    t_ini = mu[pol][:, F] * g[:, I]
    kept = 0.0
    for label, t, s, o in (("final", t_fin, F, I), ("initial", t_ini, I, F)):
        for n in np.argsort(-np.abs(t))[:2]:
            kept += t[n]
            print(f"  {label} lender {n}: W {w[n, s]:.5f} hartree/bohr, "
                  f"mu {mu[pol][n, o]:.5f} e bohr,")
            print(f"    denominator {E[s]-E[n]:.5f} hartree, "
                  f"term {t[n]:.5f} e")
    print(f"  sum of these four terms: {kept:.5f} e")
    # vibronic moments from the full Q-dependent transition moment
    u = modes[k][0]
    curve = []
    for xi in nodes:
        m, ov = tracked_dipoles(R0 + xi/np.sqrt(MASS*OMEGA)*u, C)
        assert min(ov[I], ov[F]) > 0.8
        curve.append(m[pol, F, I])
    curve = np.array(curve)
    origin = np.sum(weights * curve) / np.sqrt(np.pi)
    full = np.sum(weights*np.sqrt(2)*nodes*curve) / np.sqrt(np.pi)
    linear = total / np.sqrt(2*MASS*OMEGA)
    assert abs(origin) < 1e-8
    assert abs(full/linear - 1) < 0.05   # cubic terms in Q are left out
    print(f"  one-quantum moment: linear {linear:.6f}, "
          f"quadrature {full:.6f} e bohr")
    print(f"  linear moment in debye: {linear*debye:.5f} D")
    allowed = mu[pol][parity.index((-1, 1) if pol == 0 else (1, -1)), I]
    print(f"  allowed moment {abs(allowed):.5f} e bohr, squared ratio "
          f"{(linear/allowed)**2:.3e}")

# geometry without symmetry: permanent dipoles enter
R1 = R0 + np.array([[0.5, 0.1], [-0.1, 0.3], [0.0, 0.0], [0.2, -0.3]])
u1 = np.array([[1.0, 0.5], [-0.3, 0.2], [0.4, -0.6], [0.1, 0.7]])
u1 /= np.linalg.norm(u1)
E1, C1 = eigh(hamiltonian(R1))
fin, ini, w, mu, g = lending_sums(R1, u1, E1, C1, dip_ops)
fd = finite_difference(R1, u1, C1)
total = fin + ini
assert np.max(np.abs((total - fd)[:, :3, :3][:, [1, 2, 2], [0, 0, 1]])) < 1e-6
permanent = w[1, 0] * (mu[0][0, 0] - mu[0][1, 1]) / (E1[1] - E1[0])
assert abs(permanent) > 1e-3
moved = lending_sums(R1, u1, E1, C1, [d + 5.0 for d in dip_ops])
assert np.allclose(moved[0] + moved[1], total, atol=1e-9)
sgn = np.sign(total[0, 1, 0])
print(f"No symmetry, states 0 -> 1, x: sums {sgn*total[0, 1, 0]:.6f}, "
      f"finite difference {sgn*fd[0, 1, 0]:.6f} e")
print(f"  of which permanent-dipole term {sgn*permanent:.6f} e")
print("PASS")
```

Running it gives:

```
Well depth 3.0 hartree, width 1.2 bohr
Half sides of rectangle: 1.3, 0.9 bohr
Grid: 27 x 27 points, spacing 0.5 bohr
Electronic states (grid dimension): 729
State 0: Ag  E = -4.22422 hartree
State 1: B3u E = -3.56059 hartree
State 2: B2u E = -3.03429 hartree
State 3: Ag  E = -2.63828 hartree
State 4: B1g E = -2.40318 hartree
State 5: Ag  E = -1.93306 hartree
State 6: B3u E = -1.73442 hartree
Forbidden transition: state 0 -> state 4, energy 1.82104 hartree
Largest |sum over states - finite difference|: 2.3e-10 e
Symmetry-forbidden derivatives tested: 252, largest 4.5e-12 e
Symmetry-allowed derivatives tested: 84
Translation along y: final 0.32947, initial -0.32947, |total| 6.9e-10 e
Translation along x: final 0.18427, initial -0.18427, |total| 4.8e-08 e
Nuclear mass 20000 m_e, frequency 0.01 hartree
Zero-point rms amplitude 0.05000 bohr
B2u vibration, x-polarized: final -0.13079, initial 0.21660 e
  derivative: sums 0.085810, finite difference 0.085810 e
  final lender 1: W 0.14924 hartree/bohr, mu -0.86142 e bohr,
    denominator 1.15741 hartree, term -0.11107 e
  final lender 6: W -0.23187 hartree/bohr, mu -0.05207 e bohr,
    denominator -0.66876 hartree, term -0.01805 e
  initial lender 2: W 0.42185 hartree/bohr, mu -0.88405 e bohr,
    denominator -1.18993 hartree, term 0.31341 e
  initial lender 7: W -0.24439 hartree/bohr, mu -1.07413 e bohr,
    denominator -2.67568 hartree, term -0.09811 e
  sum of these four terms: 0.08618 e
  one-quantum moment: linear 0.004291, quadrature 0.004294 e bohr
  linear moment in debye: 0.01091 D
  allowed moment 0.86142 e bohr, squared ratio 2.481e-05
B3u vibration, y-polarized: final -0.24493, initial 0.51870 e
  derivative: sums 0.273767, finite difference 0.273767 e
  final lender 2: W 0.23915 hartree/bohr, mu -0.64788 e bohr,
    denominator 0.63111 hartree, term -0.24550 e
  final lender 9: W -0.30333 hartree/bohr, mu 0.00996 e bohr,
    denominator -1.42535 hartree, term 0.00212 e
  initial lender 1: W 0.61045 hartree/bohr, mu -0.65650 e bohr,
    denominator -0.66363 hartree, term 0.60388 e
  initial lender 8: W -0.22267 hartree/bohr, mu -0.95633 e bohr,
    denominator -2.88695 hartree, term -0.07376 e
  sum of these four terms: 0.28674 e
  one-quantum moment: linear 0.013688, quadrature 0.013532 e bohr
  linear moment in debye: 0.03479 D
  allowed moment 0.64788 e bohr, squared ratio 4.464e-04
No symmetry, states 0 -> 1, x: sums 0.410936, finite difference 0.410936 e
  of which permanent-dipole term 0.156887 e
PASS
```
